# Second-harmonic phase distortion in an abrupt-junction depletion phase shifter: a numerical check

```python
"""
Result under test: for an abrupt junction with total reverse potential
V(t) = V0 + v*sin(omega*t), a flat optical mode and an index changed by carrier
removal alone, the ratio of second-harmonic
to fundamental phase is (m/8)*(1 + 7*m**2/32 + ...), with m = v/V0.
Symbols: W depletion width, x0 half width of a symmetric junction, w Gaussian
mode radius (intensity exp(-2 x^2/w^2)), kappa Kerr phase / carrier phase at V0.
Internal units are SI. Material inputs are rough typical values for silicon.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, trapezoid, solve_bvp, solve_ivp

q, eps0, kB = const.e, const.epsilon_0, const.k
hbar, m_e, c = const.hbar, const.m_e, const.c

# Inputs of the example
V0, v_amp = 4.0, 1.0
m = v_amp / V0
doping = 3e23                  # m^-3, on both sides
eps = 11.7 * eps0
n_si = 3.48
wavelength = 1550e-9
length = 2e-3
core = 500e-9
mode_radius = 250e-9
mass_e, mass_h = 0.26, 0.39    # conductivity masses / electron mass
chi3 = 2e-19                   # m^2/V^2, light polarised along the field
temperature = 300.0
vt = kB * temperature / q


def depletion_edges(voltage, acceptors, donors):
    """Depths on the p side and n side."""
    width = np.sqrt(2 * eps * voltage * (1 / acceptors + 1 / donors) / q)
    total = acceptors + donors
    return width * donors / total, width * acceptors / total


# Carrier index steps from the Drude model
omega_light = 2 * np.pi * c / wavelength
drude = q**2 * doping / (2 * n_si * eps0 * m_e * omega_light**2)
step_e, step_h = drude / mass_e, drude / mass_h
kerr_coefficient = 3 * chi3 / (2 * n_si)

nodes, weights = np.polynomial.legendre.leggauss(32)
nodes, weights = (nodes + 1) / 2, weights / 2


def phase(voltage, gaussian=False, carriers=True, kerr=False):
    """Phase from a spatial integral of index change times mode profile."""
    edge = depletion_edges(np.asarray(voltage, float), doping, doping)[0]
    edge = edge[..., None]
    position = edge * nodes
    field = q * doping * (edge - position) / eps
    index_sum = np.zeros_like(position)        # sum of the two sides
    if carriers:
        index_sum = index_sum + step_e + step_h
    if kerr:
        index_sum = index_sum + 2 * kerr_coefficient * field**2
    if gaussian:
        profile = (np.sqrt(2 / np.pi) / mode_radius
                   * np.exp(-2 * position**2 / mode_radius**2))
    else:
        profile = 1 / core
    overlap = np.sum(weights * edge * profile * index_sum, axis=-1)
    return 2 * np.pi * length / wavelength * overlap


angle = 2 * np.pi * np.arange(256) / 256


def harmonics(signal):
    """Mean, sin(angle), cos(2 angle) and sin(3 angle) coefficients."""
    return (np.mean(signal), 2 * np.mean(signal * np.sin(angle)),
            2 * np.mean(signal * np.cos(2 * angle)),
            2 * np.mean(signal * np.sin(3 * angle)))


def ratio(depth, bias=V0, offset=0.0, **options):
    drive = bias * (1 + depth * np.sin(angle)) - offset
    h = harmonics(phase(drive, **options))
    return h[2] / h[1]


# Test: depletion width against direct integration of the charge, unequal doping
NA_test, ND_test = 3e23, 5e23
xp, xn = depletion_edges(V0, NA_test, ND_test)
x = np.linspace(-xp, xn, 200001)
charge = np.where(x < 0, -q * NA_test, q * ND_test)
field_test = cumulative_trapezoid(charge, x, initial=0) / eps
assert abs(field_test[-1]) < 1e-4 * np.max(np.abs(field_test))
assert abs(-trapezoid(field_test, x) / V0 - 1) < 1e-4

# Test: harmonic series against Fourier projection of the full phase
small = 0.05
h_small = harmonics(phase(V0 * (1 + small * np.sin(angle))))
phase_bias = float(phase(V0))
r_small = h_small[2] / h_small[1]
assert abs((r_small / (small / 8) - 1) / small**2 - 7 / 32) < 2e-3
assert abs((h_small[1] / phase_bias / (small / 2) - 1) / small**2 - 3 / 32) < 2e-3
assert abs((h_small[2] / phase_bias / (small**2 / 16) - 1) / small**2 - 5 / 16) < 3e-3
assert abs((h_small[0] / phase_bias - 1) / (-small**2 / 16) - 1) < 1e-2
assert abs(-h_small[3] / h_small[1] / (small**2 / 32) - 1) < 1e-2

h_full = harmonics(phase(V0 * (1 + m * np.sin(angle))))
r_full = h_full[2] / h_full[1]
r_lead = m / 8
r_next = r_lead * (1 + 7 * m**2 / 32)
assert abs(r_next / r_full - 1) < 2e-3

# Test: leading effect of a Gaussian mode
x0 = float(depletion_edges(V0, doping, doping)[0])
mode_factor = 1 + 4 * x0**2 / mode_radius**2
assert abs(ratio(0.01, gaussian=True) / (0.01 / 8 * mode_factor) - 1) < 1e-3

# Test: leading effect of the Kerr index in a flat mode
W0 = 2 * x0
peak_field_bias = 2 * V0 / W0
kappa = 2 * kerr_coefficient * peak_field_bias**2 / (3 * (step_e + step_h))
kappa_direct = float(phase(V0, carriers=False, kerr=True)) / phase_bias
assert abs(kappa / kappa_direct - 1) < 1e-8
kerr_factor = (1 - 3 * kappa) / (1 + 3 * kappa)
assert abs(ratio(0.01, kerr=True) / (0.01 / 8 * kerr_factor) - 1) < 2e-3

r_mode = ratio(m, gaussian=True)
r_kerr = ratio(m, kerr=True)
r_both = ratio(m, gaussian=True, kerr=True)

# Test: thermal tails from the nonlinear Poisson equation on one side.
# u is band bending / thermal voltage, z is distance / Debye length.
debye = np.sqrt(eps * vt / (q * doping))
for voltage in (3.0, 4.0, 5.0):
    u0 = voltage / (2 * vt)
    z_edge = np.sqrt(2 * u0)
    z = np.linspace(0, z_edge + 15, 600)
    distance = np.maximum(z_edge - z, 0)
    guess = np.vstack((distance**2 / 2, -distance))
    solution = solve_bvp(
        lambda s, y: np.vstack((y[1], 1 - np.exp(-np.maximum(y[0], -20)))),
        lambda a, b: np.array([a[0] - u0, b[0]]),
        z, guess, tol=1e-6, max_nodes=20000)
    assert solution.success
    fine = np.linspace(0, z[-1], 8001)
    removed = trapezoid(1 - np.exp(-solution.sol(fine)[0]), fine)
    predicted = depletion_edges(voltage - 2 * vt, doping, doping)[0] / debye
    assert abs(removed / predicted - 1) < 5e-4
r_thermal = ratio(m, offset=2 * vt)

# Temperature of use, at fixed applied reverse bias
gap = 1.12                     # eV, held fixed in this estimate
ni_300 = 1e16                  # m^-3


def built_in(T):
    ni = (ni_300 * (T / 300)**1.5
          * np.exp(-gap * q / (2 * kB) * (1 / T - 1 / 300)))
    return 2 * kB * T / q * np.log(doping / ni)


vbi = built_in(300.0)
applied = V0 - vbi
V_hot = applied + built_in(350.0)
r_hot = ratio(v_amp / V_hot, bias=V_hot)

# Series resistance with the voltage-dependent junction capacitance
rib_height = 220e-9
resistance = 1e-2              # ohm m, equal to 10 ohm mm
capacitance = eps * rib_height / W0
tau = resistance * capacitance
frequency = 10e9
period = 1 / frequency
times = 8 * period + angle / (2 * np.pi) * period


def junction_rate(t, y):
    source = V0 + v_amp * np.sin(2 * np.pi * frequency * t)
    return (source - y) / (tau * np.sqrt(V0 / y))


run = solve_ivp(junction_rate, (0, 9 * period), [V0], method="LSODA",
                t_eval=times, rtol=1e-9, atol=1e-10, max_step=period / 100)
assert run.success
spectrum = np.abs(np.fft.rfft(phase(run.y[0])))
r_rc = spectrum[2] / spectrum[1]

# Avalanche: the electron coefficient exceeds the hole coefficient in silicon,
# so its plain integral bounds the ionisation integral from above.
V_peak = V0 + v_amp
edge_peak = float(depletion_edges(V_peak, doping, doping)[0])
field_peak = q * doping * edge_peak / eps
local_field = field_peak * (1 - nodes)
alpha = 7.03e7 * np.exp(-1.231e8 / local_field)    # m^-1
avalanche = 2 * edge_peak * np.sum(weights * alpha)
assert avalanche < 1

# Tunnelling exponent of a triangular barrier, and degeneracy
tunnel_mass = 0.2 * m_e
tunnel_exponent = (4 * np.sqrt(2 * tunnel_mass) * (gap * q)**1.5
                   / (3 * q * hbar * field_peak))
Nc = 2 * (1.08 * m_e * kB * temperature / (2 * np.pi * hbar**2))**1.5

print(f"Total bias potential V0: {V0:.2f} V")
print(f"Drive amplitude v: {v_amp:.2f} V")
print(f"Modulation depth m: {m:.4f}")
print(f"Doping, each side: {doping*1e-6:.2e} cm^-3")
print(f"Relative permittivity: {eps/eps0:.1f}")
print(f"Refractive index: {n_si:.2f}")
print(f"Wavelength: {wavelength*1e9:.0f} nm")
print(f"Length: {length*1e3:.1f} mm; core width: {core*1e9:.0f} nm")
print(f"Conductivity masses e, h: {mass_e:.2f}, {mass_h:.2f} m_e")
print(f"Built-in potential, 300 K: {vbi:.3f} V")
print(f"Applied reverse bias: {applied:.3f} V")
for label, voltage in (("minimum", V0 - v_amp), ("bias", V0), ("maximum", V_peak)):
    width = 2 * float(depletion_edges(voltage, doping, doping)[0])
    print(f"Depletion width at {label} ({voltage:.0f} V): {width*1e9:.2f} nm")
print(f"Electron index step: {step_e:.3e}")
print(f"Hole index step: {step_h:.3e}")
print(f"Phase from depletion at bias: {phase_bias:.4f} rad")
print(f"Mean phase shift due to drive: {(h_full[0]-phase_bias)*1e3:.3f} mrad")
print(f"Fundamental phase amplitude: {h_full[1]*1e3:.2f} mrad")
print(f"Second-harmonic phase amplitude: {h_full[2]*1e3:.3f} mrad")
print(f"Fundamental width amplitude: {h_full[1]/phase_bias*W0*1e9:.3f} nm")
print(f"Second-harmonic width amplitude: {h_full[2]/phase_bias*W0*1e9:.4f} nm")
print(f"Ratio, leading term: {100*r_lead:.4f} %")
print(f"Ratio, with next correction: {100*r_next:.4f} %")
print(f"Ratio, full square root: {100*r_full:.4f} %")
print(f"Full ratio in decibels: {20*np.log10(r_full):.2f} dB")
print(f"Third-harmonic ratio, magnitude: {100*abs(h_full[3]/h_full[1]):.4f} %")
print(f"Gaussian mode radius: {mode_radius*1e9:.0f} nm")
print(f"Gaussian leading factor: {mode_factor:.3f}")
print(f"Ratio, Gaussian mode: {100*r_mode:.3f} %")
print(f"Kerr susceptibility: {chi3:.1e} m^2/V^2")
print(f"Kerr/carrier phase kappa: {kappa:.4f}")
print(f"Kerr leading factor: {kerr_factor:.3f}")
print(f"Ratio, flat mode with Kerr: {100*r_kerr:.3f} %")
print(f"Ratio, Gaussian mode with Kerr: {100*r_both:.3f} %")
print(f"Thermal voltage offset 2kT/q: {2*vt*1e3:.2f} mV")
print(f"Ratio, thermal tails: {100*r_thermal:.4f} %")
print(f"Total potential at 350 K: {V_hot:.3f} V")
print(f"Ratio at 350 K, same applied bias: {100*r_hot:.4f} %")
print(f"Rib height: {rib_height*1e9:.0f} nm")
print(f"Series resistance: {resistance*1e3:.1f} ohm mm")
print(f"Junction capacitance: {capacitance*1e9:.4f} pF/mm")
print(f"RC time: {tau*1e12:.3f} ps; drive: {frequency*1e-9:.0f} GHz")
print(f"Ratio with series resistance: {100*r_rc:.4f} %")
print(f"Peak field at bias: {peak_field_bias*1e-8:.3f} MV/cm")
print(f"Peak field at maximum: {field_peak*1e-8:.3f} MV/cm")
print(f"Avalanche integral, upper bound: {avalanche:.3f}")
print(f"Tunnelling exponent at maximum: {tunnel_exponent:.1f}")
print(f"Doping / conduction-band density: {doping/Nc:.4f}")
print("OK")
```

Printed output:

```
Total bias potential V0: 4.00 V
Drive amplitude v: 1.00 V
Modulation depth m: 0.2500
Doping, each side: 3.00e+17 cm^-3
Relative permittivity: 11.7
Refractive index: 3.48
Wavelength: 1550 nm
Length: 2.0 mm; core width: 500 nm
Conductivity masses e, h: 0.26, 0.39 m_e
Built-in potential, 300 K: 0.890 V
Applied reverse bias: 3.110 V
Depletion width at minimum (3 V): 160.82 nm
Depletion width at bias (4 V): 185.70 nm
Depletion width at maximum (5 V): 207.62 nm
Electron index step: 3.573e-04
Hole index step: 2.382e-04
Phase from depletion at bias: 0.8964 rad
Mean phase shift due to drive: -3.554 mrad
Fundamental phase amplitude: 112.73 mrad
Second-harmonic phase amplitude: 3.572 mrad
Fundamental width amplitude: 23.352 nm
Second-harmonic width amplitude: 0.7400 nm
Ratio, leading term: 3.1250 %
Ratio, with next correction: 3.1677 %
Ratio, full square root: 3.1690 %
Full ratio in decibels: -29.98 dB
Third-harmonic ratio, magnitude: 0.2011 %
Gaussian mode radius: 250 nm
Gaussian leading factor: 1.552
Ratio, Gaussian mode: 4.894 %
Kerr susceptibility: 2.0e-19 m^2/V^2
Kerr/carrier phase kappa: 0.1791
Kerr leading factor: 0.301
Ratio, flat mode with Kerr: 0.974 %
Ratio, Gaussian mode with Kerr: 1.778 %
Thermal voltage offset 2kT/q: 51.70 mV
Ratio, thermal tails: 3.2117 %
Total potential at 350 K: 3.948 V
Ratio at 350 K, same applied bias: 3.2121 %
Rib height: 220 nm
Series resistance: 10.0 ohm mm
Junction capacitance: 0.1227 pF/mm
RC time: 1.227 ps; drive: 10 GHz
Ratio with series resistance: 3.1204 %
Peak field at bias: 0.431 MV/cm
Peak field at maximum: 0.482 MV/cm
Avalanche integral, upper bound: 0.269
Tunnelling exponent at maximum: 75.2
Doping / conduction-band density: 0.0107
OK
```
